# Tantala and alumina ranked by gap-permittivity product and by tunnelling exponent

## Problem

Two insulators are candidates for the gate dielectric of a silicon transistor. Use these rough values:

| | tantala | alumina |
|---|---|---|
| relative permittivity $k$ | 22 | 9 |
| band gap $E_g$ (eV) | 4.4 | 8.8 |
| electron barrier $\phi$ (eV) | 0.35 | 2.8 |

The barrier $\phi$ is the height of the insulator's conduction-band edge above that of silicon at the injecting face. The films are compared at the same equivalent oxide thickness $d=1.0$ nm, the thickness of SiO$_2$ (permittivity 3.9) that gives the same capacitance per area. Both have the tunnelling mass $m=0.30\,m_e$.

(a) Which film does the product $kE_g$ rank first?

(b) Derive the tunnelling exponent $S$, defined by transmission $\propto e^{-S}$, for an electron at the silicon band edge with no voltage across the film. Which film does it rank first?

(c) Find the general condition for the two rankings to disagree in this way, and identify the cause.

(d) How large an error in the mass or in tantala's barrier would change the answer to (b)?

(e) Does the ranking by $S$ survive a voltage across the film, a two-band description of the gap, and a finite temperature?

## Solution

### (a) The product

For tantala $kE_g=22\times4.4=96.8$ eV, and for alumina $9\times8.8=79.2$ eV. The product ranks tantala first, by a factor of 1.22.

### (b) The tunnelling exponent

**Thickness.** A film of thickness $t$ has capacitance per area $\varepsilon_0k/t$. Setting this equal to the value for the reference oxide gives

$$\frac{\varepsilon_0 k}{t}=\frac{3.9\,\varepsilon_0}{d}\quad\Rightarrow\quad t=\frac{k\,d}{3.9}.$$

Tantala may therefore be 5.64 nm thick and alumina 2.31 nm.

**Decay in the film.** Take zero momentum parallel to the film and a flat barrier. The potential exceeds the electron's energy by $\phi$, so

$$-\frac{\hbar^2}{2m}\psi''+\phi\,\psi=0\quad\Rightarrow\quad \psi''=\kappa^2\psi,\qquad \kappa=\frac{\sqrt{2m\phi}}{\hbar}.$$

**Transmission.** To have an incident wave, give the electron a small kinetic energy $K=\hbar^2q^2/2m$ in both electrodes, with the same mass there for simplicity, and keep $\phi$ as the barrier above its energy. Let the incident, reflected and transmitted amplitudes be $A$, $B$ and $F$. For an opaque film, the wave just inside the first face is $Ce^{-\kappa x}$; the part returning from the far face is smaller by a factor of order $e^{-2\kappa t}$ and is dropped. Continuity of $\psi$ and $\psi'$ at $x=0$ gives

$$A+B=C,\qquad iq(A-B)=-\kappa C.$$

The second equation is $A-B=i\kappa C/q$. Adding it to the first gives $2A=C(1+i\kappa/q)$, hence $C/A=2q/(q+i\kappa)$.

At the far face the arriving wave $Ce^{-\kappa t}$ produces a reflected part of amplitude $D$ there. Continuity now requires

$$Ce^{-\kappa t}+D=F,\qquad -\kappa\left(Ce^{-\kappa t}-D\right)=iqF.$$

Dividing the second equation by $-\kappa$ and adding it to the first gives $2Ce^{-\kappa t}=F(1-iq/\kappa)$. Combining the two faces,

$$T=\left|\frac FA\right|^2=\frac{16q^2\kappa^2}{(q^2+\kappa^2)^2}\,e^{-2\kappa t}=\frac{16K\phi}{(K+\phi)^2}\,e^{-2\kappa t},$$

where the last form uses $q^2/\kappa^2=K/\phi$. The exponent is $S=2\kappa t$. Inserting $t$ and $\kappa$,

$$S=\frac{2d}{3.9}\,\frac{\sqrt{2m}}{\hbar}\;k\sqrt{\phi}.$$

Everything in front of $k\sqrt\phi$ is common to the two films.

**Numbers.** With $2m_e/\hbar^2=26.2468$ (eV nm$^2$)$^{-1}$, the common factor is

$$\frac{2\times1.0}{3.9}\sqrt{26.2468\times0.30}=1.439\ \text{eV}^{-1/2}.$$

The film factors are $22\sqrt{0.35}=13.015$ eV$^{1/2}$ for tantala and $9\sqrt{2.8}=15.060$ eV$^{1/2}$ for alumina. Therefore

$$S_{\rm Ta}=18.7,\qquad S_{\rm Al}=21.7.$$

The larger exponent means less tunnelling, so $S$ ranks alumina first, opposite to the product. The factors $e^{-S}$ are $7.3\times10^{-9}$ and $3.9\times10^{-10}$, a ratio of about 19.

The prefactor does not undo this order in the example. For $K=0.10$ eV it is 2.8 for tantala and 0.53 for alumina. Direct integration of the wave equation gives transmissions of $2.0\times10^{-8}$ and $2.1\times10^{-10}$, in agreement with the formula.

### (c) Why the rankings disagree

Let $r=k_{\rm Ta}/k_{\rm Al}$. The product favours tantala if $r>E_{g,\rm Al}/E_{g,\rm Ta}$. The exponent favours alumina if $r\sqrt{\phi_{\rm Ta}}<\sqrt{\phi_{\rm Al}}$. Both hold when

$$\frac{E_{g,\rm Al}}{E_{g,\rm Ta}}<r<\sqrt{\frac{\phi_{\rm Al}}{\phi_{\rm Ta}}},$$

which here reads $2.00<2.44<2.83$.

The right-hand inequality has a direct reading. Per nanometre, alumina attenuates the wave 2.83 times as strongly: its $\kappa$ is 4.70 nm$^{-1}$ against 1.66 nm$^{-1}$. At equal capacitance tantala is 2.44 times as thick. The extra thickness does not quite make up for the weaker decay, and alumina keeps an advantage of $2.83/2.44=1.16$ in the exponent.

The cause of the disagreement is the position of the gap relative to silicon's band edges. The gap limits the electron barrier but does not fix it. The ratio $\phi/E_g$ is 0.32 for alumina and only 0.08 for tantala. Suppose instead that both films had the same ratio. The exponent would then favour alumina only if $r<\sqrt{E_{g,\rm Al}/E_{g,\rm Ta}}=1.41$, which is incompatible with $r>2.00$. With alumina's ratio, tantala's barrier would be 1.40 eV and its exponent 37.5, well above alumina's 21.7. Both measures would then choose tantala. A shared ratio does not make the two measures agree in general: $S$ then scales as $k\sqrt{E_g}$, and for $1.41<r<2.00$ the product would favour alumina while the exponent favours tantala, a disagreement in the opposite direction.

### (d) How secure the order is

If the masses differ, the quantity to compare is $k\sqrt{m\phi}$. The exponents become equal when

$$\frac{m_{\rm Ta}}{m_{\rm Al}}=\left(\frac{15.060}{13.015}\right)^2=1.34.$$

A tantala mass more than 34% above that of alumina would therefore reverse the order. With equal masses, the exponents become equal at a tantala barrier of

$$\phi_{\rm Ta}=2.8\left(\frac{9}{22}\right)^2\text{eV}=0.47\ \text{eV},$$

only 0.12 eV above the value used. Equally, they become equal if alumina's barrier is $0.35\,(22/9)^2=2.09$ eV instead of 2.8 eV. Both margins are comparable with the spread of values reported for deposited films: amorphous alumina has been given a barrier near 2.1 eV, which makes the zero-voltage exponents a tie (18.8 against 18.7), and tantala barriers well above 0.47 eV have been reported. The dependence is not confined to zero voltage. With a tantala barrier of 0.77 eV the parabolic order is reversed at zero voltage (27.8 against 21.7), at 0.50 V (22.6 against 20.7) and at 300 K (27.0 against 21.6) in the models of part (e). The margins are, however, wider there. The tantala crossover moves from 0.47 eV to 0.69 eV at 0.50 V and to 0.57 eV at 300 K, the alumina crossover from 2.09 eV to 0.72 eV and 1.10 eV, and the crossover mass ratio at 0.50 V is 5.6. With the confined level of 0.15 eV introduced below, the tantala crossover at 0.50 V is 0.82 eV, and a barrier of 0.77 eV no longer reverses the order (18.7 against 20.0). The ranking is a property of the stated inputs and depends on the band offsets being known well.

### (e) Voltage, two bands and temperature

**Voltage.** Films with equal capacitance carrying equal gate charge have the same voltage $V$ across them, so the comparison is made at fixed $V$. Let the barrier fall linearly from the injecting face, as $\phi-eVx/t$. In the semiclassical approximation the exponent is twice the integral of the local decay constant over the region where the barrier is positive. With $s=x/t$ and $v=eV/\phi$,

$$S(V)=S(0)\,g(v),\qquad g(v)=\int_0^1\sqrt{\max(1-vs,\,0)}\;ds.$$

For $v\le1$ the integral runs over the whole film, and for $v>1$ it stops at $s=1/v$:

$$g(v)=\frac{2}{3v}\left[1-(1-v)^{3/2}\right]\ (v\le1),\qquad g(v)=\frac{2}{3v}\ (v>1).$$

The integrand never rises with $v$, so $g$ decreases. At a given voltage the lower barrier has the larger $v$ and keeps the smaller fraction of its exponent. The ratio $S_{\rm Al}/S_{\rm Ta}$ therefore cannot fall below its zero-voltage value of 1.16.

At $V=0.50$ V, tantala has $v=0.50/0.35=1.43$ and $g=0.467$, so $S_{\rm Ta}=8.7$. Alumina has $v=0.18$ and $g=0.954$, so $S_{\rm Al}=20.7$. The ratio has grown to 2.4. Once $eV$ exceeds both barriers, $g=2\phi/(3eV)$ for each film and the ratio becomes $1.157\times(2.8/0.35)=9.3$. This limit is formal: 2.8 V across 2.31 nm of alumina is about 12 MV/cm, above the rough breakdown field of 8 MV/cm assumed here.

**Two bands.** The parabolic law treats the conduction band as if no valence band lay below it. A simple model containing both, with equal masses at the two edges, has the Hamiltonian

$$H=\begin{pmatrix}E_g/2&Pq\\Pq&-E_g/2\end{pmatrix},\qquad E^2=\frac{E_g^2}{4}+P^2q^2,$$

where $q$ is now the wave number in the film. For small $q$ the upper band is $E\approx E_g/2+P^2q^2/E_g$. Matching this to $E_g/2+\hbar^2q^2/2m$ gives $P^2=\hbar^2E_g/2m$. An electron at depth $\phi$ below the edge has $E=E_g/2-\phi$ and $q=i\kappa$, so

$$P^2\kappa^2=\frac{E_g^2}{4}-\left(\frac{E_g}{2}-\phi\right)^2=\phi(E_g-\phi)
\quad\Rightarrow\quad
\kappa^2=\frac{2m\phi}{\hbar^2}\left(1-\frac{\phi}{E_g}\right).$$

The correction is larger for alumina, whose barrier takes up more of its gap. The zero-voltage exponents become 18.0 for tantala and 17.9 for alumina. Taken literally, the order is reversed; given the rough inputs, it is a tie. The tie rests on equal masses at the two band edges, whereas oxide valence bands are typically heavier. Adding a term $aq^2$ to both diagonal elements of $H$ raises the valence mass at fixed $m$ and restores alumina's lead: the exponents are 18.1 and 18.3 for a valence mass of $0.35\,m_e$, and 18.3 and 19.3 for $0.60\,m_e$. The answer to (b) is thus a property of the parabolic model and not of every equal-mass model.

A voltage that makes the barrier fall away from the injecting face breaks the tie in favour of alumina. A barrier rising across the film favours tantala instead: the two-band exponents are 18.5 and 17.9 at 0.05 V, and at 0.50 V the parabolic order is reversed too (24.3 against 22.6). The figures that follow are for the falling barrier. With exactly these inputs alumina's two-band exponent becomes the larger at about 7 mV, a figure that small changes in the inputs would shift. At 0.50 V the gap is wide: the values are 8.5 for tantala and 17.4 for alumina.

**Temperature.** Electrons can also be excited towards the top of the barrier. For a Boltzmann distribution of energies $E$ above the silicon band edge, the mean one-way transmission at zero voltage is

$$\langle T\rangle=\int_0^{\phi}\frac{dE}{k_BT_0}\,e^{-E/k_BT_0}\,e^{-S(E)}+e^{-\phi/k_BT_0},$$

where $T_0$ is the temperature and $S(E)$ is the exponent for the reduced barrier $\phi-E$. The last term counts electrons above the barrier, with transmission set to one. The prefactor is also dropped. Using the exact transmission of the rectangular barrier instead raises the parabolic values of $-\ln\langle T\rangle$ below by about 0.8 for tantala and 1.8 for alumina when the electrodes share the film mass, and by about 0.4 and 2.9 for an electrode mass of $0.92\,m_e$. Boltzmann statistics also fail in strong inversion. The charge of $1.1\times10^{13}$ cm$^{-2}$ implied by 0.50 V would put the Fermi level 0.07 eV above the lowest level if one subband held it all at zero temperature; at 300 K, with higher subbands and valleys occupied, the figure is nearer 0.035 eV for a lightly doped channel and falls to about 0.015 eV at an acceptor density of $3\times10^{18}$ cm$^{-3}$. Applied to the zero-voltage barrier, degeneracy alone lowers tantala's value at 300 K by 0.5 to 1.0 for Fermi levels of 0.035 to 0.07 eV if the Boltzmann weight is replaced by the supply function $\ln[1+e^{(E_F-E)/k_BT_0}]$, and by 0.9 to 1.6 if it is replaced by the Fermi function itself. Counting also that the lowest level lies about 0.15 eV above the band edge, the drop is about 6.5 to 7.6 for tantala and 0.6 to 0.7 for alumina. Neither change alters the order.

At 300 K tantala has $\phi/k_BT_0=13.5$, less than its cold exponent of 18.7, so passage over the barrier outweighs tunnelling from the band edge. In the parabolic model $-\ln\langle T\rangle$ is 13.4 for tantala and 21.6 for alumina. With two-band dispersion the values are 13.4 and 17.8, so temperature also breaks the tie in favour of alumina. At 358 K, a plausible operating temperature, tantala's value falls to 11.3 while alumina's two-band value stays near 17.8.

### Comparison with real gate stacks

An equivalent thickness of 1 nm and a film voltage of about half a volt are reasonable for a scaled transistor. The corresponding fields, 0.9 MV/cm in tantala and 2.2 MV/cm in alumina, lie below the rough breakdown fields assumed, 4 and 8 MV/cm. The common mass is a convenience; real films need not share one.

Of the simplifications tested here, the one that changes tantala's exponent most is that of a flat barrier met by an electron at the band edge. In a working device the inversion layer also confines the electrons and raises their energy. A triangular well with half the silicon surface field and the normal mass $0.92\,m_e$ of the (100) face puts the lowest level 0.15 eV above the band edge; a lighter mass of $0.26\,m_e$ would raise it to 0.24 eV. Together with 0.50 V across the film, the 0.15 eV level reduces tantala's exponent from 18.7 to 3.7, while alumina's changes from 21.7 to 20.0. The level is a rough estimate: a self-consistent well at 300 K puts it near 0.22 eV with a hard wall and at roughly 0.17 to 0.19 eV when the wave penetrates the tantala, depending on the doping and on how the leaky barrier is treated, giving tantala exponents of about 2.0 and about 3. The image lowering described below reduces the 3.7 to about 0.9 and removes the barrier altogether for a level at 0.19 eV or higher. An exponent as small as 3.7 is a sign of a leaky film, not an accurate transmission.

Image forces also lower the barriers. Treating both faces as metal-like, which overstates the effect for silicon, and using rough optical permittivities of 4.8 and 3.1, the zero-voltage parabolic exponents become 15.1 for tantala and 19.4 for alumina. The order is kept.

Real stacks often contain a thin SiO$_2$ layer next to the silicon. If 0.4 nm of the 1.0 nm equivalent thickness is SiO$_2$ in both stacks, that layer adds the same term to both zero-voltage exponents. The remaining 0.6 nm scales their difference from 2.9 to $0.6\times2.94=1.8$, again without changing its sign. This is the cold parabolic result. With two bands the stacks remain tied, and at 300 K, taking a 3.1 eV barrier, a 9 eV gap and the same mass for the SiO$_2$, alumina's two-band lead shrinks from about 4.4 to about 0.5.

The ranking concerns electrons injected from silicon's conduction band. For carriers at silicon's valence-band edge, 1.12 eV lower, tantala has the larger exponent (31.3 against 19.1 with two bands at zero voltage), and injection from the gate depends on a work function not specified here. Conduction through traps is not included. It depends on how the film was grown and can dominate the measured leakage, so these exponents compare ideal films and do not predict a device current. Within that limit, $kE_g$ can be a poor guide to electron leakage when the candidates divide their gaps very differently between electron and hole barriers, and at equal masses it weights the gap more heavily than the exponent does even when they do not. If instead the two-band coupling $P$ is common to the films, the mass is proportional to $E_g$ and, at a shared $\phi/E_g$, the exponent scales exactly as $kE_g$. The remaining values are in the numerical output.

## Computed results

```
Paired values are tantala | alumina
permittivity: 22.0 | 9.0 (no unit)
gap: 4.40 | 8.80 eV
electron barrier: 0.35 | 2.80 eV
EOT: 1.0 nm; SiO2 permittivity: 3.9
common mass: 0.30 m_e; film voltage when applied: 0.50 V
2 m_e/hbar^2: 26.2468 1/(eV nm^2)
gap-permittivity product: 96.8 | 79.2 eV
k*sqrt(barrier): 13.015 | 15.060 eV^0.5
film thickness: 5.641 | 2.308 nm
decay constant: 1.660 | 4.695 1/nm
exponent S at 0 V: 18.729 | 21.671 (no unit)
exp(-S) at 0 V: 7.34e-09 | 3.87e-10 (no unit)
product ratio tantala/alumina: 1.222
exponent ratio alumina/tantala: 1.157
permittivity ratio tantala/alumina: 2.444
gap ratio alumina/tantala: 2.000
sqrt barrier ratio alumina/tantala: 2.828
barrier/gap: 0.080 | 0.318 (no unit)
tantala barrier at alumina's barrier/gap: 1.40 eV
tantala exponent with that barrier: 37.46
mass ratio tantala/alumina at crossover: 1.339
tantala barrier at crossover: 0.469 eV
exponent at 0.5 V: 8.740 | 20.673 (no unit)
film field with voltage: 0.89 | 2.17 MV/cm
rough breakdown field, input: 4.0 | 8.0 MV/cm
two-band exponent at 0 V: 17.969 | 17.895 (no unit)
two-band exponent with voltage: 8.529 | 17.415 (no unit)
voltage restoring alumina's two-band lead: 6.81 mV
rough optical permittivity, input: 4.8 | 3.1 (no unit)
mid-film image energy: -0.037 | -0.140 eV
exponent with image force at 0 V: 15.124 | 19.404 (no unit)
silicon inputs: permittivity 11.7, mass 0.92 m_e
half surface field in silicon: 0.833 MV/cm
confined level in silicon: 0.154 eV
exponent with voltage and confinement: 3.653 | 20.037 (no unit)
tantala barrier/kT at 300 K | 358 K: 13.54 | 11.35
-ln thermal transmission, parabolic, 300 K, 0 V: 13.42 | 21.57 (no unit)
-ln thermal transmission, two-band, 300 K, 0 V: 13.40 | 17.85 (no unit)
-ln thermal transmission, parabolic, 358 K, 0 V: 11.26 | 21.54 (no unit)
-ln thermal transmission, two-band, 358 K, 0 V: 11.26 | 17.84 (no unit)
electrode kinetic energy for wave solution: 0.10 eV
wave-equation transmission at 0 V: 2.03e-08 | 2.06e-10 (no unit)
wave-equation transmission with voltage: 1.54e-04 | 1.24e-09 (no unit)
exponent difference alumina-tantala at 0 V: 2.942
same difference with 0.4 nm SiO2 interlayer: 1.765
```
